# Why zero-mean disorder cannot raise a periodic single-band sample's lowest level: test program

```python
# Result under test: on a periodic sample with one orbital per cell, an on-site
# potential V whose mean over the sample is zero cannot raise the lowest level:
#     E_clean + min(V) <= E_lowest <= E_clean   (E_lowest = E_clean only for V = 0).
# Reason: the clean Bloch state has uniform density, so its mean V is zero.
# Symbols: t hopping energy, a grid spacing, sigma ensemble rms of V,
# s smoothing length of V, q wave vector, shift = E_lowest - E_clean.
# Small chains use t = 1; the three-dimensional example uses eV and nm.
import numpy as np
from scipy import constants as const
from scipy import sparse
from scipy.optimize import minimize
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)


def chain(n, hops, periodic=True):
    """Hopping matrix with element -hops[d-1] between sites d apart."""
    h = np.zeros((n, n))
    for d, hop in enumerate(hops, 1):
        for i in range(n):
            if periodic or i + d < n:
                j = (i + d) % n
                h[i, j] -= hop
                h[j, i] -= hop
    return h


# ---- rings with band minima at k = 0, pi and +-pi/3 ----
n_ring = 12
highest_shift = -np.inf
trials = 0
for hops in ([1.0], [-1.0], [1.0, -0.5]):
    h = chain(n_ring, hops)
    clean_levels = np.linalg.eigvalsh(h)
    for strength in (0.1, 1.0, 10.0):
        for draw in (rng.standard_normal, rng.standard_exponential):
            for _ in range(50):
                v = strength * draw(n_ring)
                v -= v.mean()
                levels = np.linalg.eigvalsh(h + np.diag(v))
                shift = levels[0] - clean_levels[0]
                assert v.min() - 1e-12 <= shift < 0
                assert levels[-1] > clean_levels[-1]
                highest_shift = max(highest_shift, shift)
                trials += 1


# ---- search for the zero-mean potential that raises the level most ----
def best_raise(h):
    n = len(h)

    def negative_level(x):
        e, psi = np.linalg.eigh(h + np.diag(x - x.mean()))
        return -e[0], -(psi[:, 0] ** 2 - 1 / n)

    res = minimize(negative_level, rng.standard_normal(n), jac=True,
                   method="BFGS", options={"gtol": 1e-8, "maxiter": 2000})
    return -res.fun, res.x - res.x.mean()


ring = chain(n_ring, [1.0])
ring_clean = np.linalg.eigvalsh(ring)[0]
ring_best, ring_v = best_raise(ring)
assert abs(ring_best - ring_clean) < 1e-7
assert np.abs(ring_v).max() < 1e-4
open_chain = chain(n_ring, [1.0], periodic=False)
open_clean = np.linalg.eigvalsh(open_chain)[0]
open_best, open_v = best_raise(open_chain)
assert open_best > open_clean + 0.05
assert abs(open_best + 2 * (n_ring - 1) / n_ring) < 1e-6

# ---- unequal sites in a cell: the plain mean is not the relevant mean ----
stagger = np.where(np.arange(n_ring) % 2 == 0, 1.0, -1.0)
two_site = ring - np.diag(stagger)
e_two, psi_two = np.linalg.eigh(two_site)
v_two = 0.1 * stagger
two_raise = np.linalg.eigvalsh(two_site + np.diag(v_two))[0] - e_two[0]
two_first = np.sum(v_two * psi_two[:, 0] ** 2)
assert 0 < two_raise <= two_first

# ---- bond disorder that keeps the mean hopping also obeys the upper bound ----
for _ in range(100):
    bonds = 0.5 * rng.standard_normal(n_ring)
    bonds += 1 - bonds.mean()
    h = np.zeros((n_ring, n_ring))
    for i in range(n_ring):
        j = (i + 1) % n_ring
        h[i, j] = h[j, i] = -bonds[i]
    v = 0.3 * rng.standard_normal(n_ring)
    v -= v.mean()
    assert np.linalg.eigvalsh(h + np.diag(v))[0] < ring_clean

# ---- a lower band pushes the upper band edge up, by a bounded amount ----
gap_model = 5.0
upper = ring + 2 * np.eye(n_ring)
lower = -gap_model * np.eye(n_ring) - upper
for _ in range(100):
    w = 0.3 * rng.standard_normal(n_ring)
    w -= w.mean()
    both = np.block([[lower, np.diag(w)], [np.diag(w), upper]])
    push = np.linalg.eigvalsh(both)[n_ring]
    assert 0 < push <= np.mean(w ** 2) / gap_model

# ---- oxide-like example: periodic cube, energies in eV, lengths in nm ----
mass, a, n, sigma, s = 0.34, 0.5, 14, 0.050, 0.5
gap, eps_r, temperature = 3.0, 10.0, 300.0
cation_weight, site_offset = 0.8, 0.010
box, sites = n * a, n ** 3
kin_const = const.hbar ** 2 / (2 * mass * const.m_e * const.e) * 1e18
t = kin_const / a ** 2
one = sparse.identity(n)
line = sparse.csr_matrix(chain(n, [1.0]))
hopping = t * (sparse.kron(sparse.kron(line, one), one)
               + sparse.kron(sparse.kron(one, line), one)
               + sparse.kron(sparse.kron(one, one), line)).tocsr()
clean = -6 * t
start = rng.random(sites) + 0.5


def lowest(v, hop_scale=1.0):
    h = (hop_scale * hopping + sparse.diags(v.ravel())).tocsr()
    e, psi = eigsh(h, k=1, which="SA", v0=start, ncv=30, tol=1e-13)
    return e[0] - clean, psi[:, 0]


assert abs(lowest(np.zeros(sites))[0]) < 1e-10

q1 = 2 * np.pi * np.fft.fftfreq(n, a)
qx, qy, qz = np.meshgrid(q1, q1, q1, indexing="ij")
q_sq = qx ** 2 + qy ** 2 + qz ** 2
band = 2 * t * (3 - np.cos(qx * a) - np.cos(qy * a) - np.cos(qz * a))
nonzero = q_sq > 0
smooth = np.exp(-q_sq * s ** 2 / 2)
smooth *= sigma / np.sqrt(np.mean(smooth ** 2))


def second_order(power, energies):
    return -np.sum(power[nonzero] / energies[nonzero])


samples = 60
raw_shift, centred_shift, means = [], [], []
for k in range(samples):
    noise = rng.standard_normal((n, n, n))
    v_raw = np.fft.ifftn(np.fft.fftn(noise) * smooth).real
    v_centred = v_raw - v_raw.mean()
    means.append(v_raw.mean())
    raw_shift.append(lowest(v_raw)[0])
    centred_shift.append(lowest(v_centred)[0])
    if k == 0:
        v_example = v_centred
raw_shift, centred_shift = np.array(raw_shift), np.array(centred_shift)
means = np.array(means)
assert np.all(centred_shift < 0)
above = int(np.sum(raw_shift > 0))
assert above > 0
assert raw_shift.mean() < 0
raw_error = raw_shift.std(ddof=1) / np.sqrt(samples)
mean_spread = smooth[0, 0, 0] / np.sqrt(sites)
ensemble_second = second_order(smooth ** 2 / sites, band)
parabolic_second = second_order(smooth ** 2 / sites, kin_const * q_sq)
# sampling noise and fourth-order terms allow a difference of this size
assert abs(centred_shift.mean() / ensemble_second - 1) < 0.25

# ---- one sample in detail ----
shift, psi = lowest(v_example)
potential_part = np.sum(v_example.ravel() * psi ** 2)
hopping_part = psi @ (hopping @ psi) - clean
assert hopping_part > 0 > potential_part
assert v_example.min() <= shift < 0
power = np.abs(np.fft.fftn(v_example) / sites) ** 2
sample_second = second_order(power, band)

# weak disorder of both signs: odd orders cancel in the average
weak = 0.02
weak_shift = weak_pot = 0.0
for sign in (1, -1):
    v = sign * weak * v_example
    e, f = lowest(v)
    weak_shift += e / 2
    weak_pot += np.sum(v.ravel() * f ** 2) / 2
assert abs(weak_shift / (weak ** 2 * sample_second) - 1) < 2e-3
assert abs(weak_pot / weak_shift - 2) < 5e-3

# ---- sizes of neglected effects ----
thermal = const.k * temperature / const.e
density = 1 / box ** 3
fermi = kin_const * (3 * np.pi ** 2 * density) ** (2 / 3)
spacing = (3 / (4 * np.pi * density)) ** (1 / 3)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r * spacing) * 1e9
band_push = sigma ** 2 / gap
weight_shift = (2 * cation_weight - 1) * site_offset
softer = lowest(v_example, 0.99)[0]
assert softer > 0
hartree = const.physical_constants["Hartree energy in eV"][0]

print("SMALL CHAINS (hopping t = 1)")
print(f"sites {n_ring}, random zero-mean potentials tried: {trials}")
print(f"highest shift found on rings: {highest_shift:.2e} t")
print(f"ring: clean level {ring_clean:.4f} t, best found {ring_best:.4f} t")
print(f"open chain: clean level {open_clean:.4f} t")
print(f"open chain: best zero-mean V gives {open_best:.4f} t")
print(f"open chain: that V at end {open_v[0]:.4f} t, middle {open_v[6]:.4f} t")
print(f"two-site cell: raise {two_raise:.4f} t, first order {two_first:.4f} t")
print("OXIDE-LIKE EXAMPLE: INPUTS (rough typical values)")
print(f"mass {mass} m_e, grid {a} nm, box {box:.1f} nm, sites {sites}")
print(f"ensemble rms of V {1e3*sigma:.0f} meV, smoothing length {s} nm")
print(f"hopping t {t:.4f} eV, full band width {12*t:.3f} eV")
print(f"first excited clean level above edge {1e3*band[1,0,0]:.1f} meV")
print("ONE SAMPLE, MEAN REMOVED")
print(f"rms of V {1e3*v_example.std():.1f} meV")
print(f"lowest V {1e3*v_example.min():.1f} meV")
print(f"highest V {1e3*v_example.max():.1f} meV")
print(f"shift of lowest level {1e3*shift:.2f} meV = {1e3*shift/hartree:.3f} mHa")
print(f"potential part {1e3*potential_part:.2f} meV")
print(f"hopping part {1e3*hopping_part:+.2f} meV")
print(f"second-order estimate {1e3*sample_second:.2f} meV")
print(f"largest density / uniform density {sites*np.max(psi**2):.2f}")
print(f"weak disorder (x{weak}): potential part / shift {weak_pot/weak_shift:.4f}")
for factor in (0.5, 2.0, 4.0):
    scaled = lowest(factor * v_example)[0]
    assert factor * v_example.min() <= scaled < 0
    print(f"same V times {factor}: shift {1e3*scaled:.2f} meV")
print(f"ENSEMBLE OF {samples} SAMPLES")
print(f"mean removed: average shift {1e3*centred_shift.mean():.2f} meV")
print(f"mean removed: highest shift {1e3*centred_shift.max():.2f} meV")
print(f"mean removed: lowest shift {1e3*centred_shift.min():.2f} meV")
print(f"second-order ensemble value {1e3*ensemble_second:.2f} meV")
print(f"spread of sample mean: predicted {1e3*mean_spread:.2f} meV")
print(f"spread of sample mean: found {1e3*means.std(ddof=1):.2f} meV")
print(f"mean kept: samples above clean edge {above} of {samples}")
print(f"mean kept: highest shift {1e3*raw_shift.max():+.2f} meV")
print(f"mean kept: average {1e3*raw_shift.mean():.2f} meV,"
      f" standard error {1e3*raw_error:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"thermal energy at {temperature:.0f} K: {1e3*thermal:.1f} meV")
print(f"one electron per box: density {density*1e21:.2e} cm^-3")
print(f"Fermi energy at that density {1e3*fermi:.1f} meV")
print(f"Coulomb energy (permittivity {eps_r:.0f}, distance {spacing:.2f} nm)"
      f" {1e3*coulomb:.1f} meV")
print(f"push from valence band (gap {gap} eV, no on-site V) at most {1e3*band_push:.2f} meV")
print(f"site weights {cation_weight}/{1-cation_weight:.1f}, offsets"
      f" +-{1e3*site_offset:.0f} meV: {1e3*weight_shift:+.1f} meV")
print(f"mean hopping 1% lower: sample edge at {1e3*softer:+.2f} meV")
print(f"parabolic band, second order {1e3*parabolic_second:.2f} meV")
print("PASS")
```

Output:

```
SMALL CHAINS (hopping t = 1)
sites 12, random zero-mean potentials tried: 900
highest shift found on rings: -5.92e-04 t
ring: clean level -2.0000 t, best found -2.0000 t
open chain: clean level -1.9419 t
open chain: best zero-mean V gives -1.8333 t
open chain: that V at end -0.8333 t, middle 0.1667 t
two-site cell: raise 0.0429 t, first order 0.0447 t
OXIDE-LIKE EXAMPLE: INPUTS (rough typical values)
mass 0.34 m_e, grid 0.5 nm, box 7.0 nm, sites 2744
ensemble rms of V 50 meV, smoothing length 0.5 nm
hopping t 0.4482 eV, full band width 5.379 eV
first excited clean level above edge 88.8 meV
ONE SAMPLE, MEAN REMOVED
rms of V 50.7 meV
lowest V -156.6 meV
highest V 154.2 meV
shift of lowest level -6.96 meV = -0.256 mHa
potential part -14.06 meV
hopping part +7.09 meV
second-order estimate -6.86 meV
largest density / uniform density 2.61
weak disorder (x0.02): potential part / shift 2.0000
same V times 0.5: shift -1.73 meV
same V times 2.0: shift -28.51 meV
same V times 4.0: shift -119.47 meV
ENSEMBLE OF 60 SAMPLES
mean removed: average shift -7.83 meV
mean removed: highest shift -4.48 meV
mean removed: lowest shift -13.88 meV
second-order ensemble value -7.53 meV
spread of sample mean: predicted 6.37 meV
spread of sample mean: found 6.20 meV
mean kept: samples above clean edge 9 of 60
mean kept: highest shift +4.12 meV
mean kept: average -7.22 meV, standard error 0.84 meV
NEGLECTED EFFECTS
thermal energy at 300 K: 25.9 meV
one electron per box: density 2.92e+18 cm^-3
Fermi energy at that density 21.9 meV
Coulomb energy (permittivity 10, distance 4.34 nm) 33.2 meV
push from valence band (gap 3.0 eV, no on-site V) at most 0.83 meV
site weights 0.8/0.2, offsets +-10 meV: +6.0 meV
mean hopping 1% lower: sample edge at +19.86 meV
parabolic band, second order -7.24 meV
PASS
```
